# Estimating the TiO2 conduction-band potential from atomic electronegativities: a program that tests the result

```python
# Butler-Ginley estimate for TiO2 at its point of zero charge (pzc):
#   U_C = (chi - gap/2)/e - U_abs,   chi = (chi_Ti * chi_O**2)**(1/3)
# chi: electronegativity (eV); gap: band gap (eV); U_abs: depth of the
# normal hydrogen electrode (NHE) level below vacuum (V).
# U_C: conduction-band potential against NHE (V). Vacuum is energy zero.
# Input material values are rough typical values.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize
from pyscf import gto, scf, cc

HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
e, eps0 = const.e, const.epsilon_0
chi_ti, chi_o, gap, u_abs = 3.5, 7.5, 3.2, 4.5
ph_pzc, temperature = 6.0, 298.15
kt = const.k * temperature / e          # thermal energy in eV


def geometric(ti, ox):
    return (ti * ox**2) ** (1 / 3)


def band_potential(chi_value, gap_value=gap):
    return chi_value - gap_value / 2 - u_abs


chi = geometric(chi_ti, chi_o)
u_c = band_potential(chi)
u_v = u_c + gap
e_c, e_v = -chi + gap / 2, -chi - gap / 2

# --- Oxygen electronegativity from free-atom CCSD energies ---


def oxygen_energy(charge, spin):
    mol = gto.M(atom="O 0 0 0", basis="aug-cc-pvtz", charge=charge,
                spin=spin, verbose=0)
    mf = scf.UHF(mol)
    mf.chkfile = None
    mf.conv_tol = 1e-9
    mf.max_cycle = 100
    mf.kernel()
    assert mf.converged
    solver = cc.UCCSD(mf)
    solver.max_cycle = 100
    solver.kernel()
    assert solver.converged
    return solver.e_tot * HARTREE_EV


oxygen_neutral = oxygen_energy(0, 2)
ionization_o = oxygen_energy(1, 3) - oxygen_neutral
affinity_o = oxygen_neutral - oxygen_energy(-1, 1)
mulliken_o = (ionization_o + affinity_o) / 2
# Missing triple excitations, the finite basis and the rounding of the
# input together allow 0.4 eV.
assert abs(mulliken_o - chi_o) < 0.4

# --- Electronegativity equalization by constrained minimization ---
atoms_chi = np.array([chi_ti, chi_o, chi_o])


def equalized_chi(atomic_energy):
    """Derivative of the minimum energy with respect to total charge."""
    def minimum(total):
        def energy(q):
            return np.sum(atomic_energy(np.array([total - q.sum(), *q])))
        return minimize(energy, np.zeros(2), method="BFGS",
                        options={"gtol": 1e-6}).fun
    step = 0.01
    return (minimum(step) - minimum(-step)) / (2 * step)


for gamma in (1.5, 2.5):
    numeric = equalized_chi(
        lambda q: atoms_chi * (np.exp(gamma * q) - 1) / gamma)
    assert abs(numeric - chi) < 1e-3


def linear_rule(hardness):
    return np.sum(atoms_chi / hardness) / np.sum(1 / hardness)


equal_hardness = np.array([10.0, 10.0, 10.0])
rough_hardness = np.array([7.0, 12.0, 12.0])
for hardness in (equal_hardness, rough_hardness):
    numeric = equalized_chi(
        lambda q: atoms_chi * q + hardness * q**2 / 2)
    assert abs(numeric - linear_rule(hardness)) < 1e-3
chi_arithmetic = linear_rule(equal_hardness)
chi_hardness = linear_rule(rough_hardness)
assert abs(chi_arithmetic - atoms_chi.mean()) < 1e-12

# --- Midgap relation from total energies of a finite two-band ring ---
cells, site_a, site_b, hop_1, hop_2 = 40, -4.4, -7.0, 1.3, 0.8
ring = np.diag(np.tile([site_a, site_b], cells))
for j in range(2 * cells):
    k = (j + 1) % (2 * cells)
    ring[j, k] = ring[k, j] = -(hop_1 if j % 2 == 0 else hop_2)
levels = np.linalg.eigvalsh(ring)


def ring_energy(electrons):
    return levels[:electrons].sum()


ring_i = ring_energy(cells - 1) - ring_energy(cells)
ring_a = ring_energy(cells) - ring_energy(cells + 1)
bloch_gap = 2 * np.hypot((site_a - site_b) / 2, hop_1 - hop_2)
assert abs(ring_a - ((ring_i + ring_a) / 2 - bloch_gap / 2)) < 1e-9

# --- Sensitivities ---
slope_ti, slope_o = chi / (3 * chi_ti), 2 * chi / (3 * chi_o)
d = 1e-4
fd_ti = (band_potential(geometric(chi_ti + d, chi_o))
         - band_potential(geometric(chi_ti - d, chi_o))) / (2 * d)
fd_o = (band_potential(geometric(chi_ti, chi_o + d))
        - band_potential(geometric(chi_ti, chi_o - d))) / (2 * d)
assert abs(fd_ti - slope_ti) < 1e-6 and abs(fd_o - slope_o) < 1e-6

# --- Intrinsic level and doped Fermi level ---


def fermi_integral(eta):
    return quad(lambda t: np.sqrt(t) / (1 + np.exp(t - eta)), 0, 60,
                epsabs=0, epsrel=1e-9, limit=200)[0]


mass_ratio = 3.0                         # hole mass / electron mass
half_gap = gap / (2 * kt)


def log_imbalance(x):
    return (np.log(fermi_integral(x - half_gap))
            - np.log(fermi_integral(-x - half_gap))
            - 1.5 * np.log(mass_ratio))


intrinsic_shift = 0.75 * kt * np.log(mass_ratio)
assert abs(kt * brentq(log_imbalance, -5, 5) - intrinsic_shift) < 1e-6

electron_mass, donors = 1.0, 1e18        # free-electron masses, cm^-3
mass_kt = electron_mass * const.m_e * const.k * temperature
n_c = 2 * (mass_kt / (2 * np.pi * const.hbar**2)) ** 1.5 * 1e-6
fermi_depth = kt * np.log(n_c / donors)
density = ((2 * mass_kt / const.hbar**2) ** 1.5 / (2 * np.pi**2)
           * fermi_integral(-fermi_depth / kt) * 1e-6)
# Boltzmann statistics neglect a correction of order donors/n_c.
assert abs(density / donors - 1) < 0.03

# --- Potential step of an interfacial dipole sheet ---
sites_nm2, dipole_debye = 5.0, 0.1
sites = sites_nm2 * 1e18
dipole = dipole_debye * 1e-21 / const.c  # C m
dipole_step = sites * dipole / eps0
height = 1e-9
one_side = quad(lambda s: sites * dipole * height * 2 * np.pi
                * (s * height) * height
                / (4 * np.pi * eps0 * height**3 * (1 + s * s) ** 1.5),
                0, np.inf)[0]
assert abs(2 * one_side / dipole_step - 1) < 1e-6

# --- Surface-site model of the pH response ---
nernst = kt * np.log(10)                 # V per pH unit
capacitance, delta_pk = 0.20, 4.0        # F/m^2, pK difference
delta = 10 ** (-delta_pk / 2)


def surface_potential(ph, site_density):
    def balance(psi):
        x = np.exp(np.log(10) * (ph_pzc - ph) - psi / kt)
        charge = (e * site_density * delta * (x - 1 / x)
                  / (1 + delta * (x + 1 / x)))
        return capacitance * psi - charge
    return brentq(balance, -1.0, 1.0, xtol=1e-13)


assert abs(surface_potential(ph_pzc - 2, 1000 * sites)
           / (2 * nernst) - 1) < 1e-3
beta = 2 * delta * e * sites / ((1 + 2 * delta) * capacitance * kt)
site_slope = nernst * beta / (1 + beta)
numeric_slope = (surface_potential(ph_pzc - 0.01, sites)
                 - surface_potential(ph_pzc + 0.01, sites)) / 0.02
assert abs(numeric_slope / site_slope - 1) < 1e-3
psi_ph0 = surface_potential(0.0, sites)
u_ph0 = u_c + nernst * ph_pzc
u_ph7 = u_c - nernst * (7 - ph_pzc)
u_hydrogen = -nernst * ph_pzc
u_computed_o = band_potential(geometric(chi_ti, mulliken_o))

print("INPUTS (rough typical values)")
print(f"chi Ti, chi O: {chi_ti:.1f}, {chi_o:.1f} eV")
print(f"gap: {gap:.1f} eV; NHE depth: {u_abs:.1f} V")
print(f"pH at pzc: {ph_pzc:.1f}; temperature: {temperature:.2f} K")
print("OXYGEN ATOM, UHF-CCSD/aug-cc-pVTZ")
print(f"ionization energy: {ionization_o:.2f} eV")
print(f"electron affinity: {affinity_o:.2f} eV")
print(f"Mulliken electronegativity: {mulliken_o:.2f} eV")
print(f"hardness I-A: {ionization_o - affinity_o:.2f} eV")
print(f"U_C with this oxygen value: {u_computed_o:.3f} V vs NHE")
print("MAIN RESULT")
print(f"product chi_Ti*chi_O^2: {chi_ti * chi_o**2:.3f} eV^3")
print(f"geometric-mean chi: {chi:.3f} eV")
print(f"conduction edge from vacuum: {e_c:.3f} eV")
print(f"same edge: {e_c / HARTREE_EV:.4f} hartree")
print(f"valence edge from vacuum: {e_v:.3f} eV")
print(f"conduction-band potential at pzc: {u_c:.3f} V vs NHE")
print(f"valence-band potential at pzc: {u_v:.3f} V vs NHE")
print("PH DEPENDENCE AND HYDROGEN LEVEL")
print(f"Nernst slope: {1000 * nernst:.2f} mV per pH")
print(f"conduction band at pH 0: {u_ph0:.3f} V vs NHE")
print(f"conduction band at pH 7: {u_ph7:.3f} V vs NHE")
print(f"H+/H2 level at pzc pH: {u_hydrogen:.3f} V vs NHE")
print(f"U_C minus H+/H2 level: {u_c - u_hydrogen:.3f} V")
print("OTHER AVERAGING RULES")
print(f"arithmetic chi: {chi_arithmetic:.3f} eV")
print(f"its U_C: {band_potential(chi_arithmetic):.3f} V vs NHE")
print(f"rough hardness Ti, O: {rough_hardness[0]:.0f}, "
      f"{rough_hardness[1]:.0f} eV")
print(f"hardness-weighted chi: {chi_hardness:.3f} eV")
print(f"its U_C: {band_potential(chi_hardness):.3f} V vs NHE")
print("INPUT ERRORS")
print(f"dU_C/dchi_Ti: {slope_ti:.3f} V/eV")
print(f"dU_C/dchi_O: {slope_o:.3f} V/eV")
print(f"shift for chi_Ti +0.1 eV: {0.1 * slope_ti:.3f} V")
print(f"shift for chi_O +0.1 eV: {0.1 * slope_o:.3f} V")
print(f"shift for gap 3.0 eV: {band_potential(chi, 3.0) - u_c:.3f} V")
print("NEGLECTED EFFECTS (rough parameters)")
print(f"surface sites: {sites_nm2:.1f} per nm^2")
print(f"net dipole per site: {dipole_debye:.1f} debye")
print(f"dipole potential step, either sign: {dipole_step:.3f} V")
print(f"hole/electron mass ratio: {mass_ratio:.1f}")
print(f"intrinsic level above midgap: {intrinsic_shift:.3f} eV")
print(f"electron mass: {electron_mass:.1f} free-electron mass")
print(f"donor density: {donors:.1e} cm^-3")
print(f"band density of states: {n_c:.2e} cm^-3")
print(f"Fermi level below conduction edge: {fermi_depth:.3f} eV")
print(f"flat-band potential at pzc: {u_c + fermi_depth:.3f} V vs NHE")
print(f"surface capacitance: {capacitance * 100:.0f} uF/cm^2")
print(f"surface pK difference: {delta_pk:.1f}")
print(f"site-model slope at pzc: {1000 * site_slope:.1f} mV per pH")
print(f"site-model shift, pzc to pH 0: {psi_ph0:.3f} V")
print(f"Nernst shift, pzc to pH 0: {nernst * ph_pzc:.3f} V")
print("success")
```

It prints:

```
INPUTS (rough typical values)
chi Ti, chi O: 3.5, 7.5 eV
gap: 3.2 eV; NHE depth: 4.5 V
pH at pzc: 6.0; temperature: 298.15 K
OXYGEN ATOM, UHF-CCSD/aug-cc-pVTZ
ionization energy: 13.38 eV
electron affinity: 1.19 eV
Mulliken electronegativity: 7.29 eV
hardness I-A: 12.19 eV
U_C with this oxygen value: -0.394 V vs NHE
MAIN RESULT
product chi_Ti*chi_O^2: 196.875 eV^3
geometric-mean chi: 5.817 eV
conduction edge from vacuum: -4.217 eV
same edge: -0.1550 hartree
valence edge from vacuum: -7.417 eV
conduction-band potential at pzc: -0.283 V vs NHE
valence-band potential at pzc: 2.917 V vs NHE
PH DEPENDENCE AND HYDROGEN LEVEL
Nernst slope: 59.16 mV per pH
conduction band at pH 0: 0.072 V vs NHE
conduction band at pH 7: -0.342 V vs NHE
H+/H2 level at pzc pH: -0.355 V vs NHE
U_C minus H+/H2 level: 0.072 V
OTHER AVERAGING RULES
arithmetic chi: 6.167 eV
its U_C: 0.067 V vs NHE
rough hardness Ti, O: 7, 12 eV
hardness-weighted chi: 5.654 eV
its U_C: -0.446 V vs NHE
INPUT ERRORS
dU_C/dchi_Ti: 0.554 V/eV
dU_C/dchi_O: 0.517 V/eV
shift for chi_Ti +0.1 eV: 0.055 V
shift for chi_O +0.1 eV: 0.052 V
shift for gap 3.0 eV: 0.100 V
NEGLECTED EFFECTS (rough parameters)
surface sites: 5.0 per nm^2
net dipole per site: 0.1 debye
dipole potential step, either sign: 0.188 V
hole/electron mass ratio: 3.0
intrinsic level above midgap: 0.021 eV
electron mass: 1.0 free-electron mass
donor density: 1.0e+18 cm^-3
band density of states: 2.49e+19 cm^-3
Fermi level below conduction edge: 0.083 eV
flat-band potential at pzc: -0.200 V vs NHE
surface capacitance: 20 uF/cm^2
surface pK difference: 4.0
site-model slope at pzc: 44.6 mV per pH
site-model shift, pzc to pH 0: 0.301 V
Nernst shift, pzc to pH 0: 0.355 V
success
```
